# Magnetic force theorem for anisotropy energy in the PAW method: test program

```python
"""Magnetic force theorem in a small PAW model.

Result under test: with the smooth potential and scalar D_ij frozen at the
spin-rotated state without spin-orbit coupling (SOC), the difference of band
free energies between two spin axes equals the difference of self-consistent
free energies up to terms quadratic in the density and occupancy changes.

Symbols: R[s] (s = 0,x,y,z) is the real symmetric part of the density matrix
in the smooth basis; it fixes the smooth densities and on-site occupancies.
F is the interaction functional, G[s] = dF/dR[s] its potential, O the PAW
overlap, C[i,k] = <p_i|chi_k>, xi the SOC strength, kT the smearing.
A is a total free energy; band is sum f*eps; TS is kT times the entropy.
Energies are in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, entr

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
HARTREE = const.physical_constants["Hartree energy in eV"][0]

# round model parameters
alphas = (0.3, 0.9)              # smooth Gaussian exponents, 1/A^2
beta = 0.6                       # projector exponent, 1/A^2
field = np.array([0.0, 0.3, 0.9])  # crystal field, eV/A^2
U, J = 60.0, 40.0                # contact charge and spin terms, eV A^3
U1, J1 = 0.5, 1.5                # on-site charge and spin terms, eV
q, d0 = 0.2, -2.0                # overlap charge; fixed on-site term, eV
kT, N = 0.1, 2.0
XI = 0.3                         # SOC strength of the worked example, eV

# smooth grid and basis
step = 0.5
line = np.arange(-10, 11) * step
X = np.array([a.ravel() for a in np.meshgrid(line, line, line,
                                             indexing="ij")])
dV = step**3
r2 = (X**2).sum(0)
basis, grads = [], []
for a in alphas:
    gauss = np.exp(-a * r2)
    for i in range(3):
        chi = X[i] * gauss
        grad = np.array([(i == j) * gauss - 2 * a * X[j] * chi
                         for j in range(3)])
        norm = np.sqrt(dV * (chi**2).sum())
        basis.append(chi / norm)
        grads.append(grad / norm)
B = np.array(basis).T.copy()
grads = np.array(grads)
proj = X * np.exp(-beta * r2)
proj /= np.sqrt(dV * (proj**2).sum(1))[:, None]
C = dV * proj @ B
comp = np.exp(-r2)
comp /= dV * comp.sum()
O = dV * B.T @ B + q * C.T @ C
v_ext = field @ X**2
h0 = (HB2M * dV * np.einsum("ajg,bjg->ab", grads, grads)
      + dV * B.T @ (v_ext[:, None] * B) + d0 * C.T @ C)

# angular grid for the on-site densities, weights summing to one
ct, wt = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * (np.arange(16) + 0.5) / 16
st = np.sqrt(1 - ct**2)
unit = np.array([np.outer(st, np.cos(phi)).ravel(),
                 np.outer(st, np.sin(phi)).ravel(),
                 np.outer(ct, np.ones(16)).ravel()])
wang = np.outer(wt / 2, np.ones(16) / 16).ravel()
YY = 3 * np.einsum("ig,jg->gij", unit, unit)

sig = np.array([[[1, 0], [0, 1]], [[0, 1], [1, 0]],
                [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)
eps3 = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps3[i, j, k], eps3[i, k, j] = 1, -1
HSO = sum(np.kron(sig[k + 1] / 2, C.T @ (-1j * eps3[k]) @ C)
          for k in range(3))
OO = np.kron(np.eye(2), O)
AXES = dict(zip("xyz", np.eye(3)))


def along(R, n):
    """Keep charge and the spin component along n."""
    m = np.einsum("k,kab->ab", n, R[1:])
    return np.concatenate([R[:1], n[:, None, None] * m])


def functional(R, n=None):
    """F and its gradient; if n is given, F sees only spin along n."""
    if n is not None:
        R = along(R, n)
    dens = np.array([((B @ R[s]) * B).sum(1) for s in range(4)])
    occ = C @ R @ C.T
    dens[0] += q * np.trace(occ[0]) * comp
    local = np.einsum("gij,sij->sg", YY, occ)
    root = np.sqrt(1 + (local[1:]**2).sum(0))
    F = dV * (U * dens[0]**2 - J * (dens[1:]**2).sum(0)).sum() / 2
    F += wang @ (U1 * local[0]**2 / 2 - J1 * (root - 1))
    v = -J * dens
    v[0] = U * dens[0]
    vloc = -J1 * local / root
    vloc[0] = U1 * local[0]
    D = np.einsum("g,sg,gij->sij", wang, vloc, YY)
    D[0] += q * dV * (v[0] @ comp) * np.eye(3)
    G = np.array([dV * B.T @ (v[s][:, None] * B) for s in range(4)])
    G += C.T @ D @ C
    if n is not None:
        G = along(G, n)
    return F, G


def hamiltonian(G, xi):
    H = np.kron(np.eye(2), h0) + xi * HSO
    return H + sum(np.kron(sig[s], G[s]) for s in range(4))


def solve(H):
    """Fermi-occupied states: R, band sum, kT*entropy, levels, filling."""
    e, c = eigh(H, OO)
    mu = brentq(lambda m: expit((m - e) / kT).sum() - N,
                e[0] - 5, e[-1] + 5, xtol=1e-14, rtol=1e-14)
    f = expit((mu - e) / kT)
    P = ((c * f) @ c.conj().T).reshape(2, 6, 2, 6)
    R = np.einsum("sxy,ybxa->sab", sig, P).real
    return R, f @ e, kT * (entr(f) + entr(1 - f)).sum(), e, f


def relax(R, xi, n=None):
    """Self-consistent free energy, R, potential, band sum, kT*entropy."""
    R = R.copy()
    for _ in range(2000):
        G = functional(R, n)[1]
        out, band, TS, e, f = solve(hamiltonian(G, xi))
        if abs(out - R).max() < 1e-11:
            break
        R += 0.5 * (out - R)
    else:
        raise RuntimeError("self-consistency not reached")
    A = band - TS - (G * out).sum() + functional(out, n)[0]
    return A, out, G, band, TS, e, f


# scalar reference state, spin along z
start = solve(np.kron(np.eye(2), h0) - 3 * np.kron(sig[3], O))[0]
A0, R0, G0, _, _, lev0, fill0 = relax(start, 0.0)
moment = (O * R0[3]).sum()
assert moment > 1.5


def case(name, xi, collinear=False):
    """Frozen and self-consistent results for one spin axis."""
    n = AXES[name]
    ref = np.concatenate([R0[:1], n[:, None, None] * R0[3]])
    only = n if collinear else None
    F0, V0 = functional(ref, only)
    Rf, band, TS, e, _ = solve(hamiltonian(V0, xi))
    A, Rs, Vs, band_sc, TS_sc, _, _ = relax(ref, xi, only)

    def remainder(R):
        return functional(R, only)[0] - F0 - (V0 * (R - ref)).sum()

    dc = F0 - (V0 * ref).sum()
    return dict(free=band - TS, band=band, TS=TS, A=A, dc=dc, levels=e,
                err=band - TS + dc - A, low=-remainder(Rf),
                high=-remainder(Rs), dRf=Rf - ref, dRs=Rs - ref,
                lead=-0.5 * ((Vs - V0) * (Rf - ref)).sum(),
                free_sc=band_sc - TS_sc)


# potentials against finite differences, at a noncollinear point
rng = np.random.default_rng(1)
shift, direction = rng.normal(size=(2, 4, 6, 6))
shift, direction = [a + a.transpose(0, 2, 1) for a in (shift, direction)]
point, h = R0 + 0.05 * shift, 1e-4
numeric = (functional(point + h * direction)[0]
           - functional(point - h * direction)[0]) / (2 * h)
analytic = (functional(point)[1] * direction).sum()
assert abs(numeric - analytic) < 1e-6 * max(1, abs(analytic))

# without SOC the spectrum and double counting do not depend on the axis
bare = {a: case(a, 0.0) for a in "xyz"}
for a in "xy":
    assert np.allclose(bare[a]["levels"], bare["z"]["levels"], atol=1e-9)
    assert abs(bare[a]["dc"] - bare["z"]["dc"]) < 1e-9

# worked example and two-sided bound on the error
full = {a: case(a, XI) for a in "xyz"}
coll = {a: case(a, XI, True) for a in "xyz"}
for group in (full, coll):
    for r in group.values():
        assert r["low"] - 1e-10 <= r["err"] <= r["high"] + 1e-10

# powers of xi and leading error
weak = (0.02, 0.04)
fw = [{a: case(a, x) for a in "xz"} for x in weak]
cw = [{a: case(a, x, True) for a in "xz"} for x in weak]


def power(small, large):
    return np.log2(abs(large / small))


p_long = power(*[np.linalg.norm(g["x"]["dRf"][:2]) for g in fw])
p_tran = power(*[np.linalg.norm(g["x"]["dRf"][2:]) for g in fw])
p_full = power(*[g["x"]["err"] for g in fw])
p_coll = power(*[g["x"]["err"] for g in cw])
assert abs(p_long - 2) < 0.05 and abs(p_tran - 1) < 0.05
assert abs(p_full - 2) < 0.1 and abs(p_coll - 4) < 0.1
# the neglected terms are of higher order in the density change
assert abs(fw[1]["x"]["lead"] / fw[1]["x"]["err"] - 1) < 0.03


def diff(group, key, a="z", b="x"):
    return group[a][key] - group[b][key]


# two ways to lose the theorem, at weak SOC and longitudinal functional
w = cw[1]
good = diff(w, "free") - diff(w, "A")
no_entropy = diff(w, "band") - diff(w, "A")
not_frozen = diff(w, "free_sc") - diff(w, "A")
assert abs(no_entropy) > 10 * abs(good)
assert abs(not_frozen) > 10 * abs(good)

print(f"hbar^2/2m = {HB2M:.4f} eV A^2")
print(f"smooth exponents = {alphas} 1/A^2; projector {beta} 1/A^2")
print(f"crystal field x,y,z = {field} eV/A^2")
print(f"contact U, J = {U}, {J} eV A^3; on-site U1, J1 = {U1}, {J1} eV")
print(f"overlap q = {q}; fixed on-site term = {d0} eV")
print(f"electrons = {N}; kT = {kT} eV; SOC xi = {XI} eV")
smooth = dV * ((B @ R0[0]) * B).sum()
onsite = q * np.trace(C @ R0[0] @ C.T)
assert abs(smooth + onsite - N) < 1e-9
print(f"smooth charge = {smooth:.5f}; augmentation charge = {onsite:.5f}")
print(f"scalar moment = {moment:.5f} Bohr magnetons")
print("scalar levels (eV):", np.round(lev0[:6], 4))
print("their occupations:", np.round(fill0[:6], 5))
print(f"scalar free energy = {A0:.6f} eV")
print(f"dF/dR test: numeric {numeric:.6f}, analytic {analytic:.6f} eV")
for a in "xyz":
    r = full[a]
    print(f"axis {a}: frozen band free energy = {r['free']:.6f} eV")
    print(f"  self-consistent A, noncollinear = {r['A']:.6f} eV")
    print(f"  A_H-A = {r['err']:.3e}; leading formula {r['lead']:.3e} eV")
    print(f"  bounds on A_H-A: {r['low']:.3e} to {r['high']:.3e} eV")
    print(f"  longitudinal functional: A = {coll[a]['A']:.6f} eV,"
          f" A_H-A = {coll[a]['err']:.3e} eV")
for a, b in (("z", "x"), ("y", "x")):
    mf, ms = diff(full, "free", a, b), diff(full, "A", a, b)
    mc = diff(coll, "A", a, b)
    print(f"E({a})-E({b}): frozen = {mf:.6f} eV = {mf/HARTREE:.4e} Ha")
    print(f"  self-consistent noncollinear = {ms:.6f} eV,"
          f" frozen minus this = {mf-ms:.3e} eV")
    print(f"  self-consistent longitudinal = {mc:.6f} eV,"
          f" frozen minus this = {mf-mc:.3e} eV")
docc = C @ full["x"]["dRs"] @ C.T
print(f"axis x, largest on-site change: charge/longitudinal spin"
      f" {abs(docc[:2]).max():.5f}, transverse {abs(docc[2:]).max():.5f}")
print(f"weak SOC: xi = {weak[0]} and {weak[1]} eV, axis x")
print(f"power of xi, charge/longitudinal change = {p_long:.3f}")
print(f"power of xi, transverse change = {p_tran:.3f}")
print(f"power of xi, error of noncollinear functional = {p_full:.3f}")
print(f"power of xi, error of longitudinal functional = {p_coll:.3f}")
print(f"E(z)-E(x) at xi = {weak[1]} eV, longitudinal functional:")
print(f"  self-consistent = {diff(w, 'A'):.4e} eV")
print(f"  error of frozen band free energy = {good:.3e} eV")
print(f"  error without entropy term = {no_entropy:.3e} eV")
print(f"  error with unfrozen potential = {not_frozen:.3e} eV")
print("verified")
```

Printed output:

```
hbar^2/2m = 3.8100 eV A^2
smooth exponents = (0.3, 0.9) 1/A^2; projector 0.6 1/A^2
crystal field x,y,z = [0.  0.3 0.9] eV/A^2
contact U, J = 60.0, 40.0 eV A^3; on-site U1, J1 = 0.5, 1.5 eV
overlap q = 0.2; fixed on-site term = -2.0 eV
electrons = 2.0; kT = 0.1 eV; SOC xi = 0.3 eV
smooth charge = 1.75966; augmentation charge = 0.24034
scalar moment = 2.00000 Bohr magnetons
scalar levels (eV): [5.0485 5.5139 6.266  8.061  8.0911 8.5407]
their occupations: [0.99978 0.97737 0.02285 0.      0.      0.     ]
scalar free energy = 9.806120 eV
dF/dR test: numeric -12.412031, analytic -12.412035 eV
axis x: frozen band free energy = 10.537806 eV
  self-consistent A, noncollinear = 9.785286 eV
  A_H-A = 9.132e-04; leading formula 9.122e-04 eV
  bounds on A_H-A: 6.319e-04 to 1.327e-03 eV
  longitudinal functional: A = 9.786228 eV, A_H-A = -2.918e-05 eV
axis y: frozen band free energy = 10.541665 eV
  self-consistent A, noncollinear = 9.788406 eV
  A_H-A = 1.651e-03; leading formula 1.650e-03 eV
  bounds on A_H-A: 1.031e-03 to 2.680e-03 eV
  longitudinal functional: A = 9.790060 eV, A_H-A = -2.348e-06 eV
axis z: frozen band free energy = 10.550924 eV
  self-consistent A, noncollinear = 9.796839 eV
  A_H-A = 2.477e-03; leading formula 2.475e-03 eV
  bounds on A_H-A: 1.669e-03 to 3.683e-03 eV
  longitudinal functional: A = 9.799324 eV, A_H-A = -7.342e-06 eV
E(z)-E(x): frozen = 0.013118 eV = 4.8206e-04 Ha
  self-consistent noncollinear = 0.011554 eV, frozen minus this = 1.564e-03 eV
  self-consistent longitudinal = 0.013096 eV, frozen minus this = 2.183e-05 eV
E(y)-E(x): frozen = 0.003859 eV = 1.4180e-04 Ha
  self-consistent noncollinear = 0.003121 eV, frozen minus this = 7.380e-04 eV
  self-consistent longitudinal = 0.003832 eV, frozen minus this = 2.683e-05 eV
axis x, largest on-site change: charge/longitudinal spin 0.00815, transverse 0.02158
weak SOC: xi = 0.02 and 0.04 eV, axis x
power of xi, charge/longitudinal change = 2.006
power of xi, transverse change = 0.994
power of xi, error of noncollinear functional = 1.982
power of xi, error of longitudinal functional = 4.011
E(z)-E(x) at xi = 0.04 eV, longitudinal functional:
  self-consistent = 2.2053e-04 eV
  error of frozen band free energy = 6.834e-09 eV
  error without entropy term = 6.435e-05 eV
  error with unfrozen potential = 1.158e-05 eV
verified
```
